# Why a centred membrane shifts two coupled cavity modes quadratically: test program

```python
# Result under test: a membrane at the centre of a cavity shifts the two modes
# of an avoided crossing by +-G^2 x^2/(2J), so their curvatures are +-G^2/J.
# x: membrane displacement; J: half the minimum angular-frequency splitting;
# G = 2*omega/L: slope of a half-cavity frequency; L: total cavity length.
# zeta: sheet strength, |t|^2 = 1/(1+zeta^2); phi = arcsin|t|.
# The law needs x << J/G and J << c/L. End mirrors are perfect.
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import c, hbar, k as k_boltzmann, pi


def second_derivative(function, step):
    """Five-point second derivative at zero."""
    return (-function(2*step) + 16*function(step) - 30*function(0.0)
            + 16*function(-step) - function(-2*step)) / (12*step**2)


# ---- Part 1: variational wave equation, unit length and unit light speed ----
# -u'' = k^2 [1 + alpha*delta(y-x)] u, with u = 0 at y = -1/2 and y = 1/2.
def variational_modes(alpha, x, n_poly=40):
    """Wave numbers and energy imbalance (right minus left) of all modes."""
    s, weight = leggauss(n_poly + 4)
    legendre = legvander(s, n_poly + 1)
    j = np.arange(1, n_poly + 1)
    bubbles = (legendre[:, 2:] - legendre[:, :-2]) / np.sqrt(2*(2*j + 1))
    size = 2*n_poly + 1
    stiffness = np.zeros(size)
    half_mass = []
    for side, length in enumerate((0.5 + x, 0.5 - x)):
        hat = (1 + s)/2 if side == 0 else (1 - s)/2
        basis = np.column_stack((bubbles, hat))
        index = np.append(np.arange(n_poly) + side*n_poly, size - 1)
        mass = np.zeros((size, size))
        mass[np.ix_(index, index)] = length/2 * basis.T @ (weight[:, None]*basis)
        half_mass.append(mass)
        stiffness[index[:-1]] = 2/length
        stiffness[-1] += 1/length
    total = half_mass[0] + half_mass[1]
    total[-1, -1] += alpha
    inverse_k2, vectors = eigh(total, np.diag(stiffness))
    inverse_k2, vectors = inverse_k2[::-1], vectors[:, ::-1]
    left, right = [np.einsum('ia,ij,ja->a', vectors, m, vectors)
                   for m in half_mass]
    return 1/np.sqrt(inverse_k2), (right - left)/(right + left)


# The matching condition must hold for every low mode, also far off centre.
for alpha in (0.05, 0.4, 3.0):
    wave, _ = variational_modes(alpha, 0.07)
    wave = wave[:12]
    strength = wave*alpha/2
    residual = (np.sin(wave) + strength*(np.cos(wave) - np.cos(2*wave*0.07)))
    assert np.max(np.abs(residual)/np.sqrt(1 + strength**2)) < 1e-8

# Inverse scaling, measured from the variational spectrum alone.
LOWER, UPPER = 7, 8
hop_list, curvature_list, scaled_list = [], [], []
for zeta_test in (10.0, 30.0, 100.0, 300.0):
    alpha = 2*zeta_test/(8*pi)
    centre, _ = variational_modes(alpha, 0.0)
    hop = (centre[UPPER] - centre[LOWER])/2
    step = 0.05*hop/(2*centre[LOWER])
    bend = second_derivative(lambda x: variational_modes(alpha, x)[0][:12], step)
    exact_lower = -4*centre[LOWER]**2*zeta_test
    assert abs(bend[LOWER]/exact_lower - 1) < 2e-4
    for branch, sign in ((LOWER, -1), (UPPER, 1)):
        scaled = sign*bend[branch]*hop/(2*centre[branch])**2
        assert abs(scaled - 1) < 0.2*hop
    hop_list.append(hop)
    curvature_list.append(-bend[LOWER])
    scaled_list.append(-bend[LOWER]*hop/(2*centre[LOWER])**2)
power = np.polyfit(np.log(hop_list), np.log(curvature_list), 1)[0]
assert abs(power + 1) < 0.01

# Cause of the shift: light imbalance, and slope = G times imbalance.
alpha = 2*100.0/(8*pi)
centre, balance_centre = variational_modes(alpha, 0.0)
hop = (centre[UPPER] - centre[LOWER])/2
slope_G = centre[LOWER] + centre[UPPER]
x_test = hop/slope_G
_, balance = variational_modes(alpha, x_test)
dx = 0.01*x_test
slope = (variational_modes(alpha, x_test + dx)[0]
         - variational_modes(alpha, x_test - dx)[0])/(2*dx)
for branch, sign in ((LOWER, -1), (UPPER, 1)):
    assert abs(balance_centre[branch]) < 1e-6
    assert abs(balance[branch] - sign/np.sqrt(2)) < 0.01
    assert abs(slope[branch]/(slope_G*balance[branch]) - 1) < 0.01

# Unequal half-cavity slopes leave their mean as a linear shift.
slope_a, slope_b, dx_two = -0.7, 1.1, 1e-5
levels = [np.linalg.eigvalsh([[slope_a*x, 1.0], [1.0, slope_b*x]])
          for x in (-dx_two, dx_two)]
residual_slope = (levels[1] - levels[0])/(2*dx_two)
assert np.allclose(residual_slope, (slope_a + slope_b)/2, atol=1e-8)

# ---- Part 2: laboratory cavity ----
L = 10e-3
order = round(L/1550e-9)
wavelength = L/order
k0 = 2*pi*order/L
omega = c*k0
G = 2*omega/L


def phase(x, branch, zeta, gamma=None):
    """Root theta = k*L - 2*pi*order; gamma adds a membrane resonance."""
    phi = np.arctan(1/zeta)

    def mismatch(theta):
        z = zeta
        if gamma is not None:
            z = gamma/(gamma/zeta - theta*c/L)
        kx = (2*pi*order + theta)*x/L
        return np.sin(theta) + 2*z*(np.sin(kx)**2 - np.sin(theta/2)**2)

    low, high = (phi, pi) if branch > 0 else (-pi, phi)
    return brentq(mismatch, low, high, xtol=1e-16, rtol=1e-15, maxiter=300)


def splitting_and_curvatures(zeta, gamma=None):
    half_gap = (phase(0, 1, zeta, gamma) - phase(0, -1, zeta, gamma))*c/(2*L)
    step = 0.05*half_gap/G
    bends = [c/L*second_derivative(lambda x: phase(x, b, zeta, gamma), step)
             for b in (-1, 1)]
    return half_gap, bends[0], bends[1]


MHZ = 2*pi*1e6
MHZ_NM2 = 2*pi*1e6*1e18
rows = []
for transmission in (1e-4, 1e-3, 1e-2, 0.8):
    zeta = np.sqrt(1/transmission - 1)
    J_row, low_bend, up_bend = splitting_and_curvatures(zeta)
    assert abs(J_row/(c/L*np.arcsin(np.sqrt(transmission))) - 1) < 1e-9
    for bend, b in ((low_bend, -1), (up_bend, 1)):
        k_branch = k0 + phase(0, b, zeta)/L
        assert abs(b*bend/(4*k_branch**2*c/L*zeta) - 1) < 2e-4
    rows.append((transmission, J_row, up_bend, G**2/J_row))
assert all(abs(r[2]/r[3] - 1) < 0.005 for r in rows[:3])
assert rows[3][2]/rows[3][3] < 0.7

T = 1e-3
zeta = np.sqrt(1/T - 1)
J, low_bend, up_bend = splitting_and_curvatures(zeta)
x_cross = J/G
middle = (phase(0, 1, zeta) + phase(0, -1, zeta))*c/(2*L)
for x in np.linspace(-2, 2, 9)*x_cross:
    for b in (-1, 1):
        exact = phase(x, b, zeta)*c/L - middle
        assert abs(exact - b*np.sqrt(J**2 + (G*x)**2)) < 0.005*J


def upper_shift(x):
    return (phase(x, 1, zeta) - phase(0, 1, zeta))*c/L


x_show = 0.5e-9
shift_exact = upper_shift(x_show)
shift_formula = G**2*x_show**2/(2*J)
assert abs(shift_formula/shift_exact - 1) < 0.01
x_fifth = 0.2*x_cross
excess_fifth = G**2*x_fifth**2/(2*J)/upper_shift(x_fifth) - 1

# Mechanical motion and neglected effects, for rough typical values.
mass, mech_freq, temperature = 50e-12, 400e3, 300.0
mech_omega = 2*pi*mech_freq
x_thermal = np.sqrt(k_boltzmann*temperature/(mass*mech_omega**2))
x_zero = np.sqrt(hbar/(2*mass*mech_omega))
offset = 0.1e-9
offset_slope = (upper_shift(offset + 1e-12) - upper_shift(offset - 1e-12))/2e-12
assert abs(offset_slope/(G**2*offset/J) - 1) < 0.01
finesse = 20000
linewidth = c/(2*L*finesse)
resonance_width = 10e-9
gamma = pi*c*resonance_width/wavelength**2
J_disp, low_disp, up_disp = splitting_and_curvatures(zeta, gamma)
assert abs(J_disp/J - 1 + 2*c/(L*gamma)) < 1e-3
mirror_radius = 50e-3
rayleigh = np.sqrt(L*(2*mirror_radius - L))/2

print("VARIATIONAL TEST (unit length, unit light speed)")
print(f"fitted power of curvature versus J: {power:.4f}")
for h, s in zip(hop_list, scaled_list):
    print(f"J L/c = {h:.5f}: |curvature| J/G^2 = {s:.5f}")
print(f"imbalance at x=J/G, lower, upper: {balance[LOWER]:.4f}, {balance[UPPER]:.4f}")
print(f"slope/G at x=J/G, lower, upper: {slope[LOWER]/slope_G:.4f}, "
      f"{slope[UPPER]/slope_G:.4f}")
print("LABORATORY CAVITY")
print(f"cavity length: {L*1e3:.1f} mm; wavelength: {wavelength*1e9:.2f} nm")
print(f"power transmission: {T:.4f}; |t|: {np.sqrt(T):.5f}; zeta: {zeta:.3f}")
print(f"G/2pi: {G/MHZ*1e-9:.3f} MHz/nm")
print(f"J/2pi: {J/MHZ:.2f} MHz; full splitting: {2*J/MHZ:.2f} MHz")
print(f"time for full transfer pi/(2J): {pi/(2*J)*1e9:.3f} ns")
print(f"half-cavity round trip L/c: {L/c*1e9:.4f} ns")
print(f"G^2/(2pi J): {G**2/J/MHZ_NM2:.4f} MHz/nm^2")
print(f"solved curvature/2pi, lower: {low_bend/MHZ_NM2:.4f} MHz/nm^2")
print(f"solved curvature/2pi, upper: {up_bend/MHZ_NM2:.4f} MHz/nm^2")
print(f"crossover displacement J/G: {x_cross*1e9:.3f} nm")
print(f"upper shift at {x_show*1e9:.1f} nm, solved: {shift_exact/MHZ:.4f} MHz")
print(f"upper shift at {x_show*1e9:.1f} nm, formula: {shift_formula/MHZ:.4f} MHz")
print(f"formula excess at x=0.2 J/G ({x_fifth*1e9:.3f} nm): {100*excess_fifth:.2f} %")
print("TRANSMISSION | J/2pi MHz | solved curvature, G^2/J (/2pi, MHz/nm^2) | ratio")
for tr, jr, br, gr in rows:
    print(f"{tr:.4f} | {jr/MHZ:.2f} | {br/MHZ_NM2:.4f}, {gr/MHZ_NM2:.4f} | {br/gr:.4f}")
print("MOTION AND NEGLECTED EFFECTS")
print(f"mass: {mass*1e12:.0f} ng; frequency: {mech_freq/1e3:.0f} kHz; "
      f"temperature: {temperature:.0f} K")
print(f"thermal rms motion: {x_thermal*1e12:.3f} pm")
print(f"zero-point rms motion: {x_zero*1e15:.3f} fm")
print(f"mean quadratic thermal shift: {up_bend*x_thermal**2/(4*pi):.2f} Hz")
print(f"mean quadratic zero-point shift: {up_bend*x_zero**2/(4*pi):.3e} Hz")
print(f"linear slope at {offset*1e9:.1f} nm offset: {offset_slope/MHZ*1e-9:.4f} MHz/nm")
print(f"rms linear thermal shift there: {offset_slope*x_thermal/(2*pi):.0f} Hz")
print(f"offset where the two thermal shifts match: {x_thermal/2*1e12:.3f} pm")
print(f"finesse: {finesse}; linewidth: {linewidth/1e6:.3f} MHz")
print(f"linewidth/splitting: {linewidth*2*pi/(2*J):.5f}")
print(f"non-adiabatic size (Omega/2J)^2: {(mech_omega/(2*J))**2:.2e}")
print(f"membrane resonance width: {resonance_width*1e9:.0f} nm")
print(f"its change of J: {100*(J_disp/J-1):.2f} %")
print(f"its change of curvature, lower, upper: {100*(low_disp/low_bend-1):.2f}, "
      f"{100*(up_disp/up_bend-1):.2f} %")
print(f"mirror radius: {mirror_radius*1e3:.0f} mm; Rayleigh length: {rayleigh*1e3:.1f} mm")
print(f"wavefront correction size 1/(k z_R): {1/(k0*rayleigh):.2e}")
print("finished without a failed check")
```

Printed output:

```
VARIATIONAL TEST (unit length, unit light speed)
fitted power of curvature versus J: -1.0030
J L/c = 0.09890: |curvature| J/G^2 = 0.98895
J L/c = 0.03323: |curvature| J/G^2 = 0.99699
J L/c = 0.00999: |curvature| J/G^2 = 0.99917
J L/c = 0.00333: |curvature| J/G^2 = 0.99973
imbalance at x=J/G, lower, upper: -0.7066, 0.7073
slope/G at x=J/G, lower, upper: -0.7059, 0.7075
LABORATORY CAVITY
cavity length: 10.0 mm; wavelength: 1549.91 nm
power transmission: 0.0010; |t|: 0.03162; zeta: 31.607
G/2pi: 38.685 MHz/nm
J/2pi: 150.91 MHz; full splitting: 301.82 MHz
time for full transfer pi/(2J): 1.657 ns
half-cavity round trip L/c: 0.0334 ns
G^2/(2pi J): 9.9169 MHz/nm^2
solved curvature/2pi, lower: -9.9136 MHz/nm^2
solved curvature/2pi, upper: 9.9136 MHz/nm^2
crossover displacement J/G: 3.901 nm
upper shift at 0.5 nm, solved: 1.2342 MHz
upper shift at 0.5 nm, formula: 1.2396 MHz
formula excess at x=0.2 J/G (0.780 nm): 1.02 %
TRANSMISSION | J/2pi MHz | solved curvature, G^2/J (/2pi, MHz/nm^2) | ratio
0.0001 | 47.71 | 31.3637, 31.3648 | 1.0000
0.0010 | 150.91 | 9.9136, 9.9169 | 0.9997
0.0100 | 477.93 | 3.1208, 3.1313 | 0.9967
0.8000 | 5282.59 | 0.1568, 0.2833 | 0.5536
MOTION AND NEGLECTED EFFECTS
mass: 50 ng; frequency: 400 kHz; temperature: 300 K
thermal rms motion: 3.621 pm
zero-point rms motion: 0.648 fm
mean quadratic thermal shift: 65.01 Hz
mean quadratic zero-point shift: 2.080e-06 Hz
linear slope at 0.1 nm offset: 0.9910 MHz/nm
rms linear thermal shift there: 3589 Hz
offset where the two thermal shifts match: 1.811 pm
finesse: 20000; linewidth: 0.749 MHz
linewidth/splitting: 0.00248
non-adiabatic size (Omega/2J)^2: 1.76e-06
membrane resonance width: 10 nm
its change of J: -1.50 %
its change of curvature, lower, upper: 0.00, 0.00 %
mirror radius: 50 mm; Rayleigh length: 15.0 mm
wavefront correction size 1/(k z_R): 1.64e-05
finished without a failed check
```
